# Exact and Kohn-Sham Green functions of the two-electron Hubbard dimer: a program that tests the result

```python
"""Two-electron Hubbard dimer: exact vs Kohn-Sham Green function (Hartree units).
Definition side: Fock-space diagonalization, resolvents, numerical KS inversion,
finite-difference derivative of the ensemble functional F - Ts.
Formula side: closed expressions in x, D for poles, residues, weights and gaps."""
import numpy as np
import sympy as sp
from functools import reduce
from scipy.optimize import brentq

# Jordan-Wigner operators, mode order: 1up, 2up, 1dn, 2dn
a, Z, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
c = [reduce(np.kron, [Z]*k + [a] + [I2]*(3-k)) for k in range(4)]
num = [op.T @ op for op in c]
site = [num[0]+num[2], num[1]+num[3]]
Ntot = np.rint(np.diag(site[0]+site[1])).astype(int)
hop = c[0].T@c[1] + c[1].T@c[0] + c[2].T@c[3] + c[3].T@c[2]
dbl = num[0]@num[2] + num[1]@num[3]

def ham(t, U, dv):
    return -t*hop + U*dbl + 0.5*dv*(site[1]-site[0])

def sector(H, N):
    idx = np.where(Ntot == N)[0]
    e, w = np.linalg.eigh(H[np.ix_(idx, idx)])
    full = np.zeros((16, len(idx)))
    full[idx] = w
    return e, full

def dens(psi):
    return np.array([psi @ s @ psi for s in site])

def exact_numeric(t, U, dv):
    H = ham(t, U, dv)
    e2, v2 = sector(H, 2)
    E, psi = e2[0], v2[:, 0]
    found = []
    for N, sgn in ((1, -1), (3, 1)):
        e, v = sector(H, N)
        for k in range(len(e)):
            amp = np.array([v[:, k] @ (c[i] if N == 1 else c[i].T) @ psi for i in (0, 1)])
            om, res = sgn*(e[k]-E), np.outer(amp, amp)
            for p in found:                      # merge spin-degenerate states
                if abs(p[0]-om) < 1e-9:
                    p[1] = p[1] + res
                    break
            else:
                found.append([om, res])
    found = sorted([p for p in found if np.trace(p[1]) > 1e-14], key=lambda p: p[0])
    return H, E, psi, np.array([p[0] for p in found]), [p[1] for p in found]

def ks_numeric(t, n):
    h = lambda d: np.array([[-d/2, -t], [-t, d/2]])
    def miss(d):
        o = np.linalg.eigh(h(d))[1][:, 0]
        return 2*(o[0]**2-o[1]**2) - (n[0]-n[1])
    dvs = brentq(miss, -500*t, 500*t, xtol=1e-14)
    e, o = np.linalg.eigh(h(dvs))
    return dvs, e, o

def formulas(t, U, dv):
    d, u = dv/(2*t), U/(2*t)
    R = np.sqrt(1+d*d)
    x = brentq(lambda y: y*(1-1/(y*y-d*d))-u, R, R+u+1, xtol=1e-14)
    D = x*x-d*d
    Q, W = D*D+x*x+d*d, np.sqrt((D+1)**2+4*d*d)
    C = D/np.sqrt(2*Q)*np.array([[1/(x-d), 1], [1, 1/(x+d)]])
    th = 0.5*np.arctan2(1, d)
    pb, pa = np.array([np.cos(th), np.sin(th)]), np.array([-np.sin(th), np.cos(th)])
    eps, E = np.array([[0., 1.], [-1., 0.]]), -2*t*x/D
    amps = [C@pa, C@pb, eps@C@pb, eps@C@pa]
    return dict(x=x, D=D, R=R, W=W, E=E, C=C, wb=0.5+x**3/(R*Q), m=2*x*d/Q,
                poles=np.array([E-t*R, E+t*R, U-E-t*R, U-E+t*R]),
                res=[np.outer(f, f) for f in amps], Es=2*t*Q/(D*W), rho12=D*x/Q,
                dxc=2*t*(D-1)/D*(D/(x+R)-(D-1)/(2*(W+2*x))-(D+1)/(2*W)))

def check(t, U, dv):
    H, E, psi, om, res = exact_numeric(t, U, dv)
    f, n = formulas(t, U, dv), dens(psi)
    w = np.array([np.trace(r) for r in res])
    assert len(om) == 4 and abs(E-f['E']) < 1e-10
    assert np.allclose(om, f['poles'], atol=1e-10, rtol=0)
    assert np.allclose(res, f['res'], atol=1e-10, rtol=0)
    assert np.allclose(w, [1-f['wb'], f['wb'], f['wb'], 1-f['wb']], atol=1e-10, rtol=0)
    z, one = 0.3*U+0.7j*t, np.eye(16)            # resolvent definition of G(z)
    G = np.array([[psi@c[i]@np.linalg.solve((z+E)*one-H, c[j].T@psi)
                   + psi@c[j].T@np.linalg.solve((z-E)*one+H, c[i]@psi)
                   for j in (0, 1)] for i in (0, 1)])
    assert np.allclose(G, sum(r/(z-p) for p, r in zip(f['poles'], f['res'])), atol=1e-9)
    assert np.allclose(sum(res), I2, atol=1e-12)
    h = np.array([[-dv/2, -t], [-t, dv/2]])
    assert np.allclose(sum(p*r for p, r in zip(om, res)), h+U*np.diag(n/2), atol=1e-10)
    dvs, e, o = ks_numeric(t, n)
    shift = om[1]-e[0]                           # constant from N -> 2-
    eH, eL = e+shift
    assert abs((n[0]-n[1])/2-f['m']) < 1e-10 and abs(eL-eH-f['Es']) < 1e-9
    assert abs(om[2]-eL-f['dxc']) < 1e-9 and om[1] < eL < om[2]-1e-9
    assert abs(2*shift-(U-f['dxc'])) < 1e-9
    assert np.allclose(np.diag(res[0]+res[1]), o[:, 0]**2, atol=1e-10)
    T, Ts = -t*(psi@hop@psi), -4*t*o[0, 0]*o[1, 0]
    assert abs(T+4*t*f['rho12']) < 1e-10 and T > Ts
    assert abs(Ts+2*t*np.sqrt(1-f['m']**2)) < 1e-10
    return dict(f=f, n=n, om=om, w=w, res=res, dvs=dvs, shift=shift, eH=eH, eL=eL,
                T=T, Ts=Ts, ov=o[:, 0]@res[1]@o[:, 0]/w[1])

def ensemble(t, U, dv, N):
    lo, H = int(np.floor(N)), ham(t, U, dv)
    (e0, v0), (e1, v1) = sector(H, lo), sector(H, lo+1)
    s = N-lo
    return (1-s)*e0[0]+s*e1[0], (1-s)*dens(v0[:, 0])+s*dens(v1[:, 0])

def legendre(t, U, n):                           # F(n) = max_v [E(v,N) - v.n]
    N = n.sum()
    dv = brentq(lambda d: np.subtract(*ensemble(t, U, d, N)[1])-(n[0]-n[1]),
                -50, 50, xtol=1e-14)
    return ensemble(t, U, dv, N)[0] - 0.5*dv*(n[1]-n[0])

def vhxc(t, U, dv, N, step=1e-5):
    n = ensemble(t, U, dv, N)[1]
    Ehxc = lambda q: legendre(t, U, q)-legendre(t, 0.0, q)
    return np.array([(Ehxc(n+step*I2[i])-Ehxc(n-step*I2[i]))/(2*step) for i in (0, 1)])

# algebraic identities used in the positivity proof
xs, ds = sp.symbols('x d', positive=True)
Ds = xs**2-ds**2
Qs, W2 = Ds**2+xs**2+ds**2, (Ds+1)**2+4*ds**2
assert sp.expand(Qs**2-4*xs**2*ds**2-Ds**2*W2) == 0
assert sp.expand(W2-4*xs**2-(Ds-1)**2) == 0 and sp.expand(2*Qs-W2-Ds**2+1) == 0

t, U = 0.1, 0.5
scan = [check(t, 2*t*u, 2*t*d) for u in (0.05, 0.5, 1, 2.5, 5, 20)
        for d in (-1, 0, 0.3, 1, 2.5, 5)]
print(f"scan points passed: {len(scan)}")
weak = check(t, 0.01, 0.0)   # relative corrections are O((U/4t)^2) ~ 6e-4
assert abs(weak['w'][0]/(0.01**2/(64*t*t))-1) < 2e-3
assert abs((weak['om'][2]-weak['eL'])/(0.01**2/(8*t))-1) < 2e-3
print(f"weak U=0.01 Ha, dv=0: w_a = {weak['w'][0]:.4e}, Delta_xc = {weak['f']['dxc']:.4e} Ha")
mott = check(t, 100.0, 0.2)  # corrections are O(t/U)
assert np.allclose(mott['w'], 0.5, atol=3e-3) and abs(mott['eL']-mott['eH']-2*t) < 1e-6
assert abs((mott['om'][2]-mott['om'][1])/100.0-1) < 5e-3
print(f"Mott U=100 Ha, dv=0.2 Ha: w_b = {mott['w'][1]:.5f}, "
      f"E_g = {mott['om'][2]-mott['om'][1]:.4f} Ha, E_s = {mott['eL']-mott['eH']:.6f} Ha")
big = check(t, U, 5.0)
print(f"large dv=5 Ha, U=0.5 Ha: D = {big['f']['D']:.5f}, w_a = {big['w'][0]:.4e}, "
      f"Delta_xc = {big['f']['dxc']:.4e} Ha")

fmt = lambda v: ", ".join(f"{q:.6f}" for q in np.ravel(v))
for name, dv in (("A", 0.0), ("B", 0.2)):
    r = check(t, U, dv)
    f = r['f']
    print(f"--- case {name}: t = {t} Ha, U = {U} Ha, dv = {dv} Ha")
    print(f"u, delta, R = {fmt([U/(2*t), dv/(2*t), f['R']])}")
    print(f"x, D, W = {fmt([f['x'], f['D'], f['W']])}")
    print(f"E(2) = {f['E']:.6f} Ha, tR = {t*f['R']:.6f} Ha")
    print(f"C11, C12, C22 = {fmt([f['C'][0,0], f['C'][0,1], f['C'][1,1]])}")
    print(f"det C = {np.linalg.det(f['C']):.6f}")
    print(f"n1, n2 = {fmt(r['n'])} electrons, m = {f['m']:.6f}")
    print(f"exact poles (Ha) = {fmt(r['om'])}")
    print(f"trace weights = {fmt(r['w'])}")
    print(f"site-1 weights = {fmt([q[0,0] for q in r['res']])}")
    print(f"site-2 weights = {fmt([q[1,1] for q in r['res']])}")
    print(f"KS dv_s = {abs(r['dvs']):.6f} Ha, mean v_s = {r['shift']:.6f} Ha")
    print(f"KS poles (Ha) = {fmt([r['eH'], r['eL']])}, weights 1, 1")
    print(f"E_g = {r['om'][2]-r['om'][1]:.6f} Ha, E_s = {f['Es']:.6f} Ha")
    print(f"Delta_xc = {f['dxc']:.6f} Ha")
    print(f"rho12 exact = {f['rho12']:.6f}, KS = {np.sqrt(1-f['m']**2)/2:.6f}")
    print(f"T = {r['T']:.6f} Ha, Ts = {r['Ts']:.6f} Ha")
    print(f"first-moment trace: exact {r['om']@r['w']:.6f} Ha, KS {r['eH']+r['eL']:.6f} Ha")
    print(f"squared overlap, normalized HOMO Dyson vs KS orbital = {r['ov']:.6f}")
    if dv == 0.0:
        cc = np.sqrt(U*U+16*t*t)
        assert abs(r['w'][1]-(0.5+2*t/cc)) < 1e-12
        assert abs(r['om'][2]-r['om'][1]-(cc-2*t)) < 1e-12
        assert abs(r['om'][2]-r['eL']-(cc-4*t)) < 1e-10
        print(f"c = {cc:.6f} Ha")

# ensemble derivative fixes the constant (case B, held in r and dv)
eta = 1e-4
h = np.array([[-dv/2, -t], [-t, dv/2]])
vm, vp = vhxc(t, U, dv, 2-eta), vhxc(t, U, dv, 2+eta)
em, ep = np.linalg.eigvalsh(h+np.diag(vm)), np.linalg.eigvalsh(h+np.diag(vp))
assert abs(em[0]-r['om'][1]) < 1e-7 and abs(ep[1]-r['om'][2]) < 1e-7
assert abs(em[1]-r['eL']) < eta                          # O(eta) from the N=2 limit
assert np.allclose(vp-vm, r['f']['dxc'], atol=eta, rtol=0)
print(f"--- case B ensembles, eta = {eta}")
print(f"v_Hxc(2-eta) = {vm[0]:.4f}, {vm[1]:.4f} Ha; v_Hxc(2+eta) = {vp[0]:.4f}, {vp[1]:.4f} Ha")
print(f"jump per site = {vp[0]-vm[0]:.4f}, {vp[1]-vm[1]:.4f} Ha")
print(f"N=2-eta: HOMO = {em[0]:.6f} Ha, LUMO = {em[1]:.4f} Ha")
print(f"N=2+eta: HOMO = {ep[0]:.4f} Ha, LUMO = {ep[1]:.6f} Ha")
print("ALL CHECKS PASSED")
```

Running it gives:

```
scan points passed: 36
weak U=0.01 Ha, dv=0: w_a = 1.5618e-04, Delta_xc = 1.2498e-04 Ha
Mott U=100 Ha, dv=0.2 Ha: w_b = 0.50141, E_g = 99.7180 Ha, E_s = 0.200000 Ha
large dv=5 Ha, U=0.5 Ha: D = 1.11100, w_a = 4.9134e-06, Delta_xc = 1.1101e-05 Ha
--- case A: t = 0.1 Ha, U = 0.5 Ha, dv = 0.0 Ha
u, delta, R = 2.500000, 0.000000, 1.000000
x, D, W = 2.850781, 8.126953, 9.126953
E(2) = -0.070156 Ha, tR = 0.100000 Ha
C11, C12, C22 = 0.234057, 0.667246, 0.234057
det C = -0.390434
n1, n2 = 1.000000, 1.000000 electrons, m = 0.000000
exact poles (Ha) = -0.170156, 0.029844, 0.470156, 0.670156
trace weights = 0.187652, 0.812348, 0.812348, 0.187652
site-1 weights = 0.093826, 0.406174, 0.406174, 0.093826
site-2 weights = 0.093826, 0.406174, 0.406174, 0.093826
KS dv_s = 0.000000 Ha, mean v_s = 0.129844 Ha
KS poles (Ha) = 0.029844, 0.229844, weights 1, 1
E_g = 0.440312 Ha, E_s = 0.200000 Ha
Delta_xc = 0.240312 Ha
rho12 exact = 0.312348, KS = 0.500000
T = -0.124939 Ha, Ts = -0.200000 Ha
first-moment trace: exact 0.500000 Ha, KS 0.259688 Ha
squared overlap, normalized HOMO Dyson vs KS orbital = 1.000000
c = 0.640312 Ha
--- case B: t = 0.1 Ha, U = 0.5 Ha, dv = 0.2 Ha
u, delta, R = 2.500000, 1.000000, 1.414214
x, D, W = 2.892630, 7.367311, 8.603016
E(2) = -0.078526 Ha, tR = 0.141421 Ha
C11, C12, C22 = 0.345023, 0.653000, 0.167753
det C = -0.368531
n1, n2 = 1.090900, 0.909100 electrons, m = 0.090900
exact poles (Ha) = -0.219947, 0.062895, 0.437105, 0.719947
trace weights = 0.231093, 0.768907, 0.768907, 0.231093
site-1 weights = 0.222085, 0.323365, 0.445543, 0.009008
site-2 weights = 0.009008, 0.445543, 0.323365, 0.222085
KS dv_s = 0.018255 Ha, mean v_s = 0.163311 Ha
KS poles (Ha) = 0.062895, 0.263727, weights 1, 1
E_g = 0.374209 Ha, E_s = 0.200831 Ha
Delta_xc = 0.173378 Ha
rho12 exact = 0.334842, KS = 0.497930
T = -0.133937 Ha, Ts = -0.199172 Ha
first-moment trace: exact 0.500000 Ha, KS 0.326622 Ha
squared overlap, normalized HOMO Dyson vs KS orbital = 0.984382
--- case B ensembles, eta = 0.0001
v_Hxc(2-eta) = 0.2542, 0.0724 Ha; v_Hxc(2+eta) = 0.4276, 0.2458 Ha
jump per site = 0.1734, 0.1734 Ha
N=2-eta: HOMO = 0.062895 Ha, LUMO = 0.2637 Ha
N=2+eta: HOMO = 0.2363 Ha, LUMO = 0.437105 Ha
ALL CHECKS PASSED
```
